# Nitriding Potential from a Hydrogen Reading in Pure Ammonia

## Question

Germanium wafers are nitrided thermally in a chamber fed with pure ammonia. The gas is at 873 K and at a total pressure $P=760$ Torr. Part of the ammonia dissociates:

$$\mathrm{NH_3}\;\rightarrow\;\tfrac12\,\mathrm{N_2}+\tfrac32\,\mathrm{H_2}.$$

An analyser receives a flowing sample of the whole gas, with the ammonia still in it, and reports the hydrogen mole fraction $x=0.500$. The nitriding potential is defined by

$$K_N=\frac{p_{\mathrm{NH_3}}}{p_{\mathrm{H_2}}^{3/2}} .$$

Unless a part says otherwise, assume that the gases are ideal, that the chamber is well mixed and in a steady state, that there is no leak and no other gas reaction, and that the wafers take up a negligible amount of nitrogen. Errors in $K_N$ are quoted as (inferred value)/(true value) − 1.

**(a)** Express $K_N$ through $x$ and $P$, and evaluate it.

**(b)** Find the relative sensitivity $S=\partial\ln K_N/\partial\ln x$ at fixed $P$. Show that a relative hydrogen error of 1 percent near $x=0.5$ causes an error of about 3.5 percent in $K_N$. Discuss both ends of the range of $x$.

**(c)** Find the error without linearizing, for readings 1 percent too high and 1 percent too low. What changes if the error is 0.01 in the fraction itself?

**(d)** What does the error mean for the chemical potential of nitrogen in the solid?

**(e)** Estimate the errors caused by 1 percent of nitrogen in the feed, by further dissociation in a hot sampling line, and by a pressure gauge that reads 1 percent high.

**(f)** Estimate the effects of nitrogen uptake by the wafers and of gas non-ideality. Then judge how well the model fits a real furnace.

## Model answers

### (a) From hydrogen fraction to nitriding potential

Take one mole of ammonia fed, and let $a$ be the part of it that has dissociated. The gas then contains

$$n_{\mathrm{NH_3}}=1-a,\qquad n_{\mathrm{N_2}}=\frac a2,\qquad n_{\mathrm{H_2}}=\frac{3a}{2}.$$

The total is $1-a+a/2+3a/2=1+a$, because each mole of ammonia that dissociates is replaced by $\tfrac12+\tfrac32=2$ moles of product gas. Therefore

$$x=\frac{3a}{2(1+a)} .$$

Multiplying out gives $2x+2xa=3a$, so that

$$a=\frac{2x}{3-2x},\qquad 1+a=\frac{3}{3-2x}.$$

Since dissociation is the sole source of both product gases, nitrogen is present at one third of the hydrogen fraction. Ammonia is what remains:

$$y_{\mathrm{N_2}}=\frac x3,\qquad y_{\mathrm{NH_3}}=1-x-\frac x3=1-\frac{4x}{3}.$$

With $p_i=y_iP$,

$$K_N=\frac{(1-4x/3)P}{(xP)^{3/2}}=\frac{1-4x/3}{x^{3/2}P^{1/2}},\qquad 0<x<\frac34 .$$

The upper limit corresponds to $a=1$, complete dissociation. The derivation uses atom balance alone; it does not assume that the gas has reached dissociation equilibrium.

For $x=0.500$, the dissociated part is $a=1/(3-1)=0.500$. The fractions of ammonia, nitrogen and hydrogen are 0.3333, 0.1667 and 0.5000, and

$$K_N=\frac{0.3333}{(0.500)^{3/2}(760)^{1/2}}=0.0342\ \mathrm{Torr^{-1/2}} .$$

One atmosphere is 760 Torr, and $K_N$ has the dimension pressure$^{-1/2}$. Multiplication by $(760)^{1/2}$ converts the result to $0.943\ \mathrm{atm^{-1/2}}$.

### (b) Sensitivity to the hydrogen reading

The logarithm separates the three dependences:

$$\ln K_N=\ln\!\left(1-\frac{4x}{3}\right)-\frac32\ln x-\frac12\ln P .$$

At fixed $P$, $\partial/\partial\ln x=x\,\partial/\partial x$. Hence

$$S=\frac{-4x/3}{1-4x/3}-\frac32=-\frac{4x}{3-4x}-\frac32 .$$

Over a common denominator this is

$$S=-\frac{8x+3(3-4x)}{2(3-4x)}=-\frac{9-4x}{2(3-4x)} .$$

At $x=1/2$ the first term is $-2/(3-2)=-2$, so

$$S\!\left(\tfrac12\right)=-2-\frac32=-\frac72 .$$

For a small relative error $d$ in the reading, the relative error in $K_N$ is $Sd$. With $d=+0.01$ it is $-0.035$: a reading 1 percent too high makes $K_N$ about 3.5 percent too low.

The two contributions have different origins. The term $-3/2$ comes from the power of the hydrogen pressure in the definition. The term $-2$ arises because ammonia is found by difference. A hydrogen fraction that is too high by 0.005 lowers the inferred ammonia fraction by $(4/3)(0.005)=0.0067$, which is 2 percent of 0.3333.

The sensitivity depends strongly on where the chamber operates:

| $x$ | $S$ |
|---|---|
| 0.1 | −1.65 |
| 0.3 | −2.17 |
| 0.5 | −3.50 |
| 0.6 | −5.50 |
| 0.7 | −15.50 |

As $x\to0$, $S\to-3/2$: the gas is nearly all ammonia, and its fraction is insensitive to a relative error in the small hydrogen fraction. At the other end, put $x=3/4-\varepsilon$. Then $3-4x=4\varepsilon$ and $9-4x=6+4\varepsilon$, which gives

$$S=-\frac{6+4\varepsilon}{8\varepsilon}=-\frac{3}{4\varepsilon}-\frac12 .$$

This diverges as $\varepsilon\to0$, because the remaining ammonia is then a small difference between large quantities. In that range ammonia should be measured directly.

The sample must also retain its ammonia. If ammonia is scrubbed out before the analyser, the hydrogen fraction of the remainder is

$$\frac{3a/2}{a/2+3a/2}=\frac34$$

for every $a>0$, and the reading carries no information about $K_N$.

### (c) Finite errors

Let the true fraction be $1/2$ and the reading be $(1+d)/2$. The inferred ammonia fraction is

$$1-\frac43\cdot\frac{1+d}{2}=\frac{1-2d}{3},$$

which is $(1-2d)$ times the true value $1/3$. The hydrogen pressure is overestimated by the factor $(1+d)$. At the same $P$,

$$\frac{K_{\mathrm{inferred}}}{K_{\mathrm{true}}}=\frac{1-2d}{(1+d)^{3/2}} .$$

The two readings give:

- $x$ read as 0.505: $K_N=0.0330\ \mathrm{Torr^{-1/2}}$, an error of −3.45 percent.
- $x$ read as 0.495: $K_N=0.0354\ \mathrm{Torr^{-1/2}}$, an error of +3.55 percent.

The small asymmetry follows from the second-order term. Using $(1+d)^{-3/2}=1-\tfrac32d+\tfrac{15}{8}d^2+\dots$,

$$(1-2d)\left(1-\frac32d+\frac{15}{8}d^2\right)=1-\frac72d+\left(3+\frac{15}{8}\right)d^2+\dots=1-\frac72d+\frac{39}{8}d^2+\dots$$

The quadratic term is positive for either sign of $d$. It reduces the size of the negative error and increases that of the positive one, by about 0.05 percentage points when $|d|=0.01$.

An error of 0.01 in the fraction itself is a different specification. A reading of 0.510 instead of 0.500 is 2 percent high relative to the true value, so $d=0.02$ and the error in $K_N$ is −6.81 percent. Conversely, to hold the error in $K_N$ to 1 percent near $x=0.5$, the hydrogen fraction must be known to $0.01/3.5$, or 0.29 percent of its value.

### (d) Meaning for the solid

Suppose that the solid surface is in exchange equilibrium with ammonia and hydrogen through

$$\mathrm{NH_3}\;\rightleftharpoons\;\mathrm{N(solid)}+\tfrac32\,\mathrm{H_2}.$$

Equilibrium requires $\mu_N=\mu_{\mathrm{NH_3}}-\tfrac32\mu_{\mathrm{H_2}}$. For ideal gases, $\mu_i=\mu_i^\circ(T)+kT\ln(p_i/p^\circ)$, where $p^\circ$ is the standard pressure. Substitution gives

$$\mu_N=\mu_{\mathrm{NH_3}}^\circ-\frac32\mu_{\mathrm{H_2}}^\circ+kT\ln\!\left(K_N\sqrt{p^\circ}\right).$$

At fixed temperature, the error in $\mu_N$ is therefore

$$\Delta\mu_N=kT\ln\frac{K_{\mathrm{inferred}}}{K_{\mathrm{true}}}.$$

With $kT=0.0752$ eV and the reading 1 percent high,

$$\Delta\mu_N=(0.0752\ \mathrm{eV})\ln(1-0.0345)=-2.64\ \mathrm{meV}.$$

This is small compared with $kT$. It can matter when the process is set very close to a phase boundary that has been located by experiment. A boundary calculated from thermochemical data is usually far less certain than this: an uncertainty of 10 kJ/mol in the formation free energy of $\mathrm{Ge_3N_4}$ moves it by 26 meV per nitrogen atom, ten times the shift found here.

For the reaction $3\,\mathrm{Ge}+4\,\mathrm{NH_3}\rightarrow\mathrm{Ge_3N_4}+6\,\mathrm{H_2}$, the pressures enter the reaction free energy through

$$kT\ln\frac{p_{\mathrm{H_2}}^6}{p_{\mathrm{NH_3}}^4}=-4kT\ln K_N,$$

apart from the standard-pressure constant. Its error per formula unit is thus $-4\Delta\mu_N$. This is a statement about driving force. It does not give the error in film thickness, which also depends on reaction and transport rates. If the surface releases $\mathrm{N_2}$ at a comparable rate, the exchange equilibrium assumed here fails, and $K_N$ alone no longer fixes $\mu_N$.

### (e) Feed, sampling line and gauge

**Nitrogen in the feed.** Let one mole of feed contain $1-f$ of ammonia and $f$ of nitrogen, and let $\xi$ moles of ammonia dissociate. The amounts are $1-f-\xi$ of ammonia, $f+\xi/2$ of nitrogen and $3\xi/2$ of hydrogen, with total $1+\xi$. The relation between $x$ and $\xi$ is the one found for $a$ in part (a), so

$$y_{\mathrm{NH_3}}=\frac{1-f-\xi}{1+\xi}=(1-f)\frac{3-2x}{3}-\frac{2x}{3}
=1-\frac{4x}{3}-f\left(1-\frac{2x}{3}\right).$$

At $x=1/2$ this equals $(1-2f)/3$. The pure-feed formula assumes $1/3$, and its error is

$$\frac{1}{1-2f}-1=\frac{1}{0.98}-1=+2.04\ \text{percent}\qquad(f=0.01).$$

A hydrogen reading alone cannot reveal this error, since it supplies one number for two unknowns, $f$ and $\xi$.

**Hot sampling line.** Let the dissociation rate per unit volume be $ky_{\mathrm{NH_3}}$, with $y_{\mathrm{NH_3}}=(1-a)/(1+a)$. For chamber volume $V$ and molar feed $F$, the steady balance is

$$Fa=kVy_{\mathrm{NH_3}} .$$

The sampling line has volume $V_s$ and carries gas that originated from a feed $F_s$. Define $r=(V_s/F_s)/(V/F)$, and take the same $k$ in the line. To first order in $r$, the additional dissociated part is

$$\Delta a=\frac{kV_s}{F_s}y_{\mathrm{NH_3}}=r\,\frac{kV}{F}y_{\mathrm{NH_3}}=ra .$$

From $\ln x=\ln(3/2)+\ln a-\ln(1+a)$,

$$\frac{\Delta x}{x}=\Delta a\left(\frac1a-\frac1{1+a}\right)=\frac{\Delta a}{a(1+a)}=\frac{r}{1+a}.$$

For $r=0.01$ and $a=0.500$ this is $0.01/1.5$, or about 0.67 percent. Integrating $F_s\,da=ky_{\mathrm{NH_3}}\,dV$ along the line gives 0.660 percent. It is slightly less because the rate falls as ammonia is consumed, and because $x$ rises less steeply with $a$ as $a$ grows. The resulting error in $K_N$ is −2.29 percent. This volume rate is only a simple model. At 873 K ammonia dissociates almost entirely on surfaces, so in a real line wall areas, weighted by their catalytic activity, replace volumes in $r$. A tube of 4 mm bore has 37.5 times as much wall per unit volume as one of 150 mm bore. With equal wall activity, and with the area of the wafers and end walls left out, $r=0.01$ by volume then becomes $r=0.375$ by area. For the same first-order rate law, the error in $K_N$ is about −50 percent. A narrow hot line can therefore spoil the measurement.

**Pressure gauge.** At fixed $x$, $K_N\propto P^{-1/2}$. A gauge reading 1 percent high gives $(1.01)^{-1/2}-1=-0.50$ percent. The same relative error is seven times less harmful in the pressure than in the hydrogen fraction at $x=0.5$.

### (f) Uptake, non-ideality and the real furnace

**Nitrogen uptake.** Per mole of ammonia fed, let $u$ moles of nitrogen atoms enter the film while their hydrogen returns to the gas, and let $\xi$ moles dissociate to $\mathrm{N_2}$. The amounts are

$$n_{\mathrm{NH_3}}=1-\xi-u,\quad n_{\mathrm{N_2}}=\frac{\xi}{2},\quad n_{\mathrm{H_2}}=\frac32(\xi+u),\quad n_{\mathrm{total}}=1+\xi+\frac u2 .$$

Setting $x=1/2$ requires $3(\xi+u)=1+\xi+u/2$, hence $\xi=\tfrac12-\tfrac54u$. Then $n_{\mathrm{NH_3}}=\tfrac12+\tfrac14u$ and $n_{\mathrm{total}}=\tfrac32-\tfrac34u$, so

$$y_{\mathrm{NH_3}}=\frac13\,\frac{1+u/2}{1-u/2}.$$

The inferred $K_N$ is too low by a relative amount close to $u$.

Take a 3.0 nm film on both faces of ten wafers of diameter 10 cm, a coated area of 1571 cm². With a rough density of 5.3 g/cm³ and a molar mass of about 274 g/mol for $\mathrm{Ge_3N_4}$, the film holds

$$\frac{4(5.3)(1571)(3.0\times10^{-7})}{274}\ \mathrm{mol}=3.65\times10^{-5}\ \mathrm{mol}$$

of nitrogen atoms. A feed of 1.0 standard litre per minute for 30 min supplies 1.338 mol of ammonia. The mean uptake is $u=2.7\times10^{-5}$, which makes the inferred $K_N$ about 0.003 percent too low. Even if the whole film grew in one minute, and the gas balance kept pace, the error during that minute would be about −0.08 percent.

**Non-ideality.** A rough estimate replaces each pressure by a fugacity $\phi_ip_i$, with

$$\ln\phi_i=\frac{P}{RT}\left(\frac{RT_c}{8P_c}-\frac{27R^2T_c^2}{64P_cRT}\right)$$

from the van der Waals second virial coefficient of each pure gas. Rough critical data are $T_c=405$ K, $P_c=113$ bar for ammonia and 33 K, 13 bar for hydrogen. The inferred $K_N$ then exceeds the fugacity ratio $\phi_{\mathrm{NH_3}}p_{\mathrm{NH_3}}/(\phi_{\mathrm{H_2}}p_{\mathrm{H_2}})^{3/2}$ by about 0.08 percent in this estimate. The figure is good only to order of magnitude: corresponding-states virial correlations give about 0.02 to 0.06 percent, depending on the correlation. All these values are negligible here.

**The real furnace.** A temperature near 873 K, atmospheric pressure and a film a few nanometres thick are rough typical conditions for thermal nitridation of germanium in ammonia. The dissociated part $a=0.5$ is a chosen value, and nothing here shows that $\mathrm{Ge_3N_4}$ is stable at the resulting $K_N$. That depends on the formation free energy of the nitride, and a formation enthalpy near −65 kJ/mol would call for a higher $K_N$, that is, less dissociation. The dissociated part $a$ depends on residence time and wall material, and it can be much lower than 0.5 in a quartz tube with weakly catalytic walls; at $x=0.1$ the sensitivity is −1.65 instead of −3.50. The assumption most open to doubt is good mixing. In a long tube, dissociation proceeds along the flow, so the probe and the wafers may see different gas. Near $x=0.5$, each 1 percent relative difference in $x$ between them shifts $K_N$ by about 3.5 percent, as much as an analyser error of that size, provided that nitrogen and hydrogen stay in the ratio 1:3. Hydrogen diffuses faster than nitrogen, so in an unmixed tube the local ratio can differ from this. The formula of part (a) then has an error of its own, which can reach several percent or more in slow flow. Water and oxygen lie outside this estimate, because they can oxidize germanium as well as dilute the gas. The numerical output below collects the main values for this example.

## Computed results

```
temperature = 873 K
total pressure = 760 Torr
hydrogen fraction x = 0.500
dissociated part of ammonia a = 0.500
NH3: fraction 0.3333, partial pressure 253.3 Torr
N2: fraction 0.1667, partial pressure 126.7 Torr
H2: fraction 0.5000, partial pressure 380.0 Torr
K_N = 0.03420 Torr^-1/2
K_N converted = 0.9428 atm^-1/2
S at x = 0.1: -1.654
S at x = 0.3: -2.167
S at x = 0.5: -3.500
S at x = 0.6: -5.500
S at x = 0.7: -15.500
d ln K_N / d ln P = -0.500
x read as 0.505: K_N = 0.03302 Torr^-1/2, error -3.45 %
x read as 0.495: K_N = 0.03541 Torr^-1/2, error +3.55 %
x read as 0.510: error -6.81 %
relative x accuracy for 1 % in K_N = 0.29 %
kT = 0.0752 eV
mu_N shift for x 1 % high = -2.64 meV
Neglected effects, inferred/true - 1:
N2 in feed 1.0 %: +2.04 %
hot line, r = 0.01: x rises 0.660 %, K_N error -2.29 %
gauge 1.0 % high: -0.50 %
non-ideal gas (rough): +0.078 %
film 3.0 nm, 10 wafers of 10 cm
film density (rough) = 5.3 g/cm3
coated area = 1571 cm2
feed 1.0 slm (0 deg C, 1 atm) for 30 min
nitrogen in film = 3.65e-05 mol
ammonia fed = 1.338 mol
mean uptake u = 2.72e-05: error -0.0027 %
film grown in 1 min, u = 8.17e-04: error -0.082 %
```
